# Charged-defect images in piezoelectric crystals: permittivity and Madelung shift for ZnO, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: field equations and a reciprocal-space sum

Take a defect of charge $+2$ in a 300-atom supercell of wurtzite ZnO, let all atoms relax, and remove the interaction with the periodic images by using the static permittivity tensor at fixed strain. For the constants used below, the correction comes out as 0.637 eV. The relaxed images, however, are screened more strongly than that tensor allows, and the correction that belongs to the same model crystal is 0.597 eV. The formation energy is then 40 meV too high. Enlarging the cell at fixed shape reduces the error only as $1/L$, where $L$ is the linear size of the cell.

The missing screening is piezoelectric. The field of the charge strains the crystal, and the strain produces polarization that opposes the field. A second tensor is available, the permittivity at zero stress, but it overshoots: in the same cell it gives 0.556 eV. The strain around a charge is neither zero nor free, because it has to derive from a continuous displacement. The consequence is a permittivity that depends on direction in a way that no tensor can express.

### Setting and conventions

The host is an insulator without free carriers and responds linearly. The cell vectors are held fixed and the atoms are relaxed. The fields vary slowly enough for continuum elasticity, which is a leading-order statement in $1/L$. Repeated indices are summed. With displacement $\mathbf u$ and potential $\phi$,

$$S_{ij}=\tfrac12(\partial_i u_j+\partial_j u_i),\qquad E_i=-\partial_i\phi .$$

Stress $T$ and electric displacement $D$ follow from

$$T_{ij}=C_{ijlm}S_{lm}-e_{lij}E_l,\qquad D_i=e_{ilm}S_{lm}+\varepsilon_0\varepsilon^S_{ij}E_j .$$

Here $C$ is the stiffness at constant field, $e$ the piezoelectric tensor, and $\varepsilon^S$ the relative static permittivity at clamped strain. "Clamped" refers to the macroscopic strain. The ions inside the unit cell are free to move, and their contribution is part of $\varepsilon^S$. If a neutral defect is charged while the atoms stay frozen, as in a vertical transition, neither the ionic nor the piezoelectric response takes place, and the purely electronic permittivity applies. If the defect was already charged, the polarization left by its first charge state remains and must be counted separately.

Static equilibrium and Gauss's law read

$$\partial_jT_{ij}=0,\qquad \partial_iD_i=\rho ,$$

where $\rho$ is the defect charge density, without the charge induced in the host.

### Elimination of the displacement

Let every field vary as $e^{i\mathbf k\cdot\mathbf r}$, with $\mathbf k=k\mathbf n$ and $|\mathbf n|=1$. Then $S_{lm}=\tfrac i2(k_lu_m+k_mu_l)$ and $E_l=-ik_l\phi$. Because $C$ and $e$ are symmetric in the strain indices, the two halves of $S_{lm}$ contribute equally:

$$T_{ij}=iC_{ijlm}k_mu_l+ie_{lij}k_l\phi .$$

The plus sign in the second term comes from $-e_{lij}(-ik_l\phi)$. Taking the divergence multiplies by $ik_j$, so

$$-k^2(\Gamma_{il}u_l+g_i\phi)=0,$$

$$\Gamma_{il}=C_{ijlm}n_jn_m,\qquad g_i=e_{lij}n_ln_j .$$

For any vector $\mathbf a\neq0$, $\mathbf a\cdot\Gamma\cdot\mathbf a$ is twice the elastic energy density of the strain $\tfrac12(n_ia_j+n_ja_i)$. It is positive in a stable crystal, so $\Gamma$ can be inverted and

$$\mathbf u=-\Gamma^{-1}\mathbf g\,\phi .$$

The displacement field is treated in the same way:

$$D_i=ie_{ilm}k_mu_l-i\varepsilon_0\varepsilon^S_{ij}k_j\phi .$$

Multiplication by $ik_i$ gives

$$k^2\left(\varepsilon_0\,\mathbf n\cdot\varepsilon^S\cdot\mathbf n\,\phi-\mathbf g\cdot\mathbf u\right)=\rho .$$

Inserting $\mathbf u$ turns the minus sign into a plus:

$$\varepsilon_0k^2\varepsilon(\mathbf n)\phi=\rho,\qquad \varepsilon(\mathbf n)=\mathbf n\cdot\varepsilon^S\cdot\mathbf n+\frac{\mathbf g\cdot\Gamma^{-1}\cdot\mathbf g}{\varepsilon_0}. \tag{1}$$

The added term cannot be negative, since $\Gamma^{-1}$ is positive. It is quadratic in $e$, so reversing the polar axis leaves it unchanged. It does not depend on $k$, because strain and field both carry one power of $k$. The effect therefore does not fade as the cell grows; it changes the coefficient of the $1/L$ term.

### Why no ellipsoid gives this function

A tensor permittivity $A$ gives a quadratic form $\mathbf n\cdot A\cdot\mathbf n$. The added term in (1) has two factors $\mathbf g$, each quadratic in $\mathbf n$, and an inverse of a matrix quadratic in $\mathbf n$. It is a ratio of polynomials and in general does not reduce to a quadratic form. It can do so for special constants, of which $e=0$ is the plain case.

Zincblende shows the point without numbers. Cubic symmetry forces any quadratic form to be isotropic. The piezoelectric tensor has one constant $e_{14}$, and

$$\mathbf g=2e_{14}(n_yn_z,\;n_zn_x,\;n_xn_y).$$

Along $[100]$, $\mathbf g=0$ and nothing is added. Along $[110]$, $\mathbf g=(0,0,e_{14})$ and the matching element is $\Gamma_{zz}=C_{44}$, so $e_{14}^2/(\varepsilon_0C_{44})$ is added. Along $[111]$, $\mathbf g=\tfrac23e_{14}(1,1,1)$ is an eigenvector of $\Gamma$ with eigenvalue $(C_{11}+2C_{12}+4C_{44})/3$. Since $\mathbf g\cdot\mathbf g=\tfrac43e_{14}^2$, the addition is

$$\frac{4e_{14}^2}{\varepsilon_0(C_{11}+2C_{12}+4C_{44})}.$$

Three different values cannot come from an isotropic form.

In wurtzite, $\varepsilon(\mathbf n)$ depends on the angle $\theta$ between $\mathbf n$ and the hexagonal axis. Choose $\mathbf n=(\sin\theta,0,\cos\theta)$ and write $x=\cos^2\theta$. The $y$ direction decouples by symmetry and $g_y=0$. The nonzero constants give

$$\Gamma_{xx}=C_{11}(1-x)+C_{44}x,\qquad \Gamma_{zz}=C_{44}(1-x)+C_{33}x,$$

$$\Gamma_{xz}=(C_{13}+C_{44})\sin\theta\cos\theta,$$

$$g_x=(e_{15}+e_{31})\sin\theta\cos\theta,\qquad g_z=e_{15}(1-x)+e_{33}x .$$

Inverting the $2\times2$ block yields

$$\mathbf g\cdot\Gamma^{-1}\cdot\mathbf g=\frac{\Gamma_{zz}g_x^2-2\Gamma_{xz}g_xg_z+\Gamma_{xx}g_z^2}{\Gamma_{xx}\Gamma_{zz}-\Gamma_{xz}^2}. \tag{2}$$

Every product $\sin^2\theta\cos^2\theta$ equals $x(1-x)$, so the numerator is a cubic in $x$ and the denominator a quadratic. A quadratic form that depends on $\theta$ alone is linear in $x$.

For ZnO I use rough, rounded typical constants: $C_{11},C_{12},C_{13},C_{33},C_{44}=210,120,105,210,42$ GPa; $e_{31},e_{33},e_{15}=-0.6,1.3,-0.5$ C/m²; and clamped permittivities 8.3 across and 8.8 along the axis. At $60^\circ$, $x=0.25$, and

$$\Gamma_{xx}=168,\quad\Gamma_{zz}=84,\quad\Gamma_{xz}^2=4052,$$

in GPa and GPa², while $g_x^2=0.2269$ and $g_z=-0.05$ in C²/m⁴ and C/m². The product $\Gamma_{xz}g_xg_z$ is $+1.516$, because $g_x$ and $g_z$ are both negative. Hence

$$\frac{19.06-3.03+0.42}{14112-4052}=1.635\times10^{-3}\ \frac{\mathrm{C^2}}{\mathrm{m^4\,GPa}} .$$

Division by $\varepsilon_0=8.854\times10^{-3}$ in the same unit gives 0.185. Other angles follow likewise:

| $\theta$ | added term | $\varepsilon(\mathbf n)$ |
|---|---|---|
| 0° | 0.909 | 9.709 |
| 30° | 1.688 | 10.363 |
| 45° | 0.977 | 9.527 |
| 60° | 0.185 | 8.610 |
| 90° | 0.672 | 8.972 |

A function linear in $x$ with these end values would be 0.73 at $60^\circ$, four times the actual addition. The dip has a traceable origin. Since $e_{15}$ and $e_{33}$ have opposite signs, $g_z$ passes through zero at $x=0.5/1.8$, or $\theta\approx58^\circ$, and near that angle the term with $g_x^2$ is nearly all that remains. The minimum itself, 0.116, lies near $65^\circ$. There $g_x$ and $g_z$ are both negative, and the cross term in (2) lowers the sum by more than the term with $g_z^2$ raises it.

### The potential of the images

Measure charge in units of the elementary charge and set $K=e_0^2/(4\pi\varepsilon_0)=1.440$ eV nm, with $e_0$ the elementary charge. By (1), a unit charge has the Fourier kernel

$$V_{\mathbf k}=\frac{4\pi}{k^2\varepsilon(\mathbf n)} .$$

In the supercell of volume $\Omega$, the charge repeats and a uniform background neutralizes it. The allowed waves are reciprocal lattice vectors $\mathbf G$. The term $\mathbf G=0$ is absent: the background removes the mean charge, periodicity of $\phi$ removes the mean field, and fixed cell vectors remove the mean strain. The potential at the defect, less that of the same charge alone in an infinite crystal, is $v$ per unit charge:

$$v=\frac1\Omega\sum_{\mathbf G\ne0}V_{\mathbf G}-\int\frac{d^3k}{(2\pi)^3}V_{\mathbf k}. \tag{3}$$

Sum and integral both diverge at large $k$, and their difference needs a common filter. Take

$$h(s)=e^{-s}\left(1+s+\frac{s^2}2+\frac{s^3}6\right),\qquad s=\frac{k^2}{\kappa^2}.$$

The bracket is $e^s$ without its terms from $s^4/24$ on, so $h=1-s^4/24+\dots$ at small $s$. Let $W_{\mathbf k}=(1-h)V_{\mathbf k}$ be the part that the filter discards, and $W(\mathbf R)$ its transform. Poisson's summation formula turns its contribution to (3) into

$$\sum_{\mathbf R\ne0}W(\mathbf R)-\frac{W_{\mathbf k\to0}}\Omega ,$$

where the $\mathbf R=0$ term has cancelled the integral. The last term vanishes because $W_{\mathbf k}\propto k^6/\kappa^8$ at small $k$. By dimensions, this behaviour produces a tail no longer than $\kappa^{-8}R^{-9}$, so the lattice sum vanishes as $\kappa\to\infty$. With a bare Gaussian filter, $W_{\mathbf k}$ would tend to $4\pi/(\kappa^2\varepsilon(\mathbf n))$ as $\mathbf k\to0$, which depends on the direction of approach. This too vanishes as $\kappa\to\infty$, but only as $\kappa^{-2}$, so the sum would converge much more slowly.

The filtered integral separates into angle and length. With $\langle1/\varepsilon\rangle$ the mean over all directions,

$$\int\frac{d^3k}{(2\pi)^3}\frac{4\pi h}{k^2\varepsilon}=\frac2\pi\left\langle\frac1\varepsilon\right\rangle\int_0^\infty h\,dk .$$

The four terms of $h$ integrate to $\tfrac{\sqrt\pi}2\kappa\,(1+\tfrac12+\tfrac38+\tfrac5{16})=\tfrac{35}{32}\sqrt\pi\,\kappa$. Therefore

$$v=\lim_{\kappa\to\infty}\left[\frac{4\pi}\Omega\sum_{\mathbf G\neq0}\frac{h(G^2/\kappa^2)}{G^2\varepsilon(\mathbf G/G)}-\frac{35\,\kappa}{16\sqrt\pi}\left\langle\frac1\varepsilon\right\rangle\right]. \tag{4}$$

Scaling all cell vectors by a common factor scales $v$ by its inverse, which is the $1/L$ law. For a constant $\varepsilon$, (4) reduces to the usual Madelung potential divided by $\varepsilon$.

### From potential to energy

Build the charge up from zero to $q$. At an intermediate charge $q'$, the images and background add $Kq'v$ to the potential energy of a unit charge at the defect. The background that is built up along with it costs nothing, since the periodic potential has zero mean. The work is

$$\int_0^qKq'v\,dq'=\tfrac12Kq^2v .$$

This is the excess of the cell energy over the isolated defect. It is negative in the cells treated here, and the correction to be added is

$$\Delta E=-\tfrac12Kq^2v . \tag{5}$$

A defect also pushes on its neighbours, which makes it an elastic dipole, and it may carry an electric dipole. These couple to the strain and the field that the image charges produce at the defect, at order $L^{-2}$. With $\phi_{\mathbf G}$ even in $\mathbf G$, $\mathbf u_{\mathbf G}=-\Gamma^{-1}\mathbf g\phi_{\mathbf G}$ is even too, and one gradient makes strain and field odd. Their sums over $\pm\mathbf G$ cancel. The next terms are of order $L^{-3}$.

The cell with $5\times5\times3$ units of lattice constants 0.325 and 0.52 nm has $\Omega=3.5675$ nm³. Equation (4) gives $v=-0.2074$ nm⁻¹, so $\Delta E=\tfrac12(1.440)(4)(0.2074)=0.597$ eV. The clamped tensor alone gives $v=-0.2212$ nm⁻¹ and $\Delta E=0.637$ eV.

## Second derivation: energy at fixed charge and a real-space sum

The symbols carried over are these. The stiffness is $C$, the piezoelectric tensor $e$, and the clamped-strain relative permittivity $\varepsilon^S$. For a unit vector $\mathbf n$, $\Gamma_{il}=C_{ijlm}n_jn_m$ and $g_i=e_{lij}n_ln_j$. The first derivation found the permittivity $\varepsilon(\mathbf n)=\mathbf n\cdot\varepsilon^S\cdot\mathbf n+\mathbf g\cdot\Gamma^{-1}\cdot\mathbf g/\varepsilon_0$, the image potential $v$ as a reciprocal-space sum, and the correction $\Delta E=-\tfrac12Kq^2v$ with $K=1.440$ eV nm. The filter is $h(s)=e^{-s}(1+s+s^2/2+s^3/6)$, the cell volume is $\Omega$, and $\langle\cdot\rangle$ is the mean over directions. Both the permittivity and $v$ are now obtained afresh, from the energy and from charges at lattice points.

### Relaxation at fixed charge

The work done on a unit volume is $dw=T_{ij}dS_{ij}+E_idD_i$. Inserting the constitutive laws, the piezoelectric part of the first term is $-e_{lij}E_l\,dS_{ij}$ and that of the second is $+e_{ilm}E_i\,dS_{lm}$. They cancel, because the same tensor $e$ appears in both laws. What remains integrates to

$$w=\tfrac12S_{ij}C_{ijlm}S_{lm}+\tfrac12\varepsilon_0E_i\varepsilon^S_{ij}E_j .$$

The piezoelectric coupling has not disappeared. It enters through the constraint that the charge is given.

Consider a charge wave $\rho=\rho_0\cos(\mathbf k\cdot\mathbf r)$. Gauss's law fixes the component of $\mathbf D$ along $\mathbf n$ to be $d\sin(\mathbf k\cdot\mathbf r)$ with $d=\rho_0/k$. A displacement wave $\mathbf u=-(\mathbf b/k)\cos(\mathbf k\cdot\mathbf r)$ gives the strain amplitude $\tfrac12(n_ib_j+n_jb_i)$, and an electrostatic field points along $\mathbf n$ with amplitude $E$. Write $\varepsilon_n=\mathbf n\cdot\varepsilon^S\cdot\mathbf n$. The law for $D$ becomes

$$d=\mathbf g\cdot\mathbf b+\varepsilon_0\varepsilon_nE .$$

Solving for $E$ and inserting it, the energy density of the amplitudes is

$$w(\mathbf b)=\tfrac12\mathbf b\cdot\Gamma\cdot\mathbf b+\frac{(d-\mathbf g\cdot\mathbf b)^2}{2\varepsilon_0\varepsilon_n}. \tag{6}$$

The average over the wave multiplies both terms by the same factor $\tfrac12$ and does not affect the minimum. The atoms move so as to lower (6) at fixed $d$. Setting the derivative with respect to $\mathbf b$ to zero gives

$$\Gamma\mathbf b=\mathbf g\,\frac{d-\mathbf g\cdot\mathbf b}{\varepsilon_0\varepsilon_n}=\mathbf gE,\qquad \mathbf b=\Gamma^{-1}\mathbf gE .$$

Putting this into the law for $d$,

$$d=(\varepsilon_0\varepsilon_n+\mathbf g\cdot\Gamma^{-1}\cdot\mathbf g)E=\varepsilon_0\varepsilon(\mathbf n)E ,$$

and into the energy,

$$w_{\min}=\tfrac12(\mathbf g\cdot\Gamma^{-1}\cdot\mathbf g+\varepsilon_0\varepsilon_n)E^2=\frac{d^2}{2\varepsilon_0\varepsilon(\mathbf n)} . \tag{7}$$

This is the energy of a given charge in a medium of permittivity $\varepsilon(\mathbf n)$, with the elastic energy already included. No separate elastic correction belongs beside it at this order.

Numerical minimization of (6) with the ZnO constants in twelve random directions agreed with the closed form (2) to $3\times10^{-14}$ in $\varepsilon$. The same minimization for a zincblende crystal with $C_{11},C_{12},C_{44}=100,60,50$ GPa and $e_{14}=0.5$ C/m² reproduced the three formulas of the first half, with additions of 0, 0.565 and 0.269 along $[100]$, $[110]$ and $[111]$.

Field equations and energy minimization at fixed charge give the same direction-dependent permittivity, and the reciprocal-space sum gives a correction of 0.597 eV for the ZnO example. It remains to bound this permittivity, obtain the image potential afresh from a real-space sum, and examine how well an ellipsoid can stand in for the full function and how large the neglected effects are.

Numbers in the example were calculated in double precision.
